**Apparent activation energy of charge loss from traps of distributed depth**

The program tests why the apparent activation energy \(E_a=\partial\ln t_f/\partial(1/kT)\) rises with the loss criterion \(f\), where \(t_f\) is the time to lose the fraction \(f\) of the trapped charge. Traps of depth \(E\) and density \(g(E)\) empty at the rate \(\nu e^{-E/kT}\) with one attempt frequency \(\nu\). For a Gaussian and five irregular trap sets, it asserts that the slope found from neighbouring temperatures equals the mean depth weighted by \(g\,xe^{-x}\), with \(x=\nu t_fe^{-E/kT}\), and that it rises over a grid of criteria. It also asserts the covariance formula for the rise at \(f=0.2\), the closed form for Gaussian depths within 0.01 eV at 498 K for the four criteria from 5 % to 50 %, and the least-squares slope as a positively weighted average of local slopes. In the example the fitted energy climbs from 1.523 eV at 5 % loss to 1.698 eV at 50 %. It stays at 1.700 eV when one depth has spread attempt frequencies, and falls with \(f\) when deeper traps are made to empty first. The rise persists in the example with a field-dependent barrier and with an assumed recapture probability of 0.9, which shifts the energies by up to about 0.15 eV. For a trap at the 5 % depth beside the assumed 5 nm oxide, the estimated mean tunnelling time exceeds the longest bake time but is shorter than the thermal 5 % time at 328 K. The second ordering depends on these assumptions: a slightly thicker oxide can reverse it. The mean time for this one trap is also longer than the time to lose 5 % of the charge by tunnelling from traps of all depths beside the same oxide. That time stays below the thermal one even if the levels are deeper by the Poole–Frenkel lowering.

## Check in Python

```python
# RESULT UNDER TEST
# Traps of depth E (density g, sum of weights = 1) empty at rate nu*exp(-beta*E),
# beta = 1/kT, with one attempt frequency nu. t_f is the time at which the lost
# fraction equals f. The apparent activation energy Ea = d ln(t_f)/d beta equals
# the mean depth weighted by g*x*exp(-x), x = nu*t_f*exp(-beta*E), and it rises
# with f. Energies are in eV, times in s, beta in 1/eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.stats import norm

kB = const.k / const.e
mean_depth, width, nu = 1.70, 0.12, 1e13
ln_nu0 = np.log(nu)
temps = np.array([448.0, 473.0, 498.0, 523.0])
T_mid, T_use = 498.0, 328.0
criteria = np.array([0.05, 0.10, 0.20, 0.50])


def gaussian_traps(points, reach):
    depth = np.linspace(mean_depth - reach * width, mean_depth + reach * width, points)
    weight = np.exp(-0.5 * ((depth - mean_depth) / width) ** 2)
    return depth, weight / weight.sum()


def loss(ln_t, beta, depth, weight, ln_nu=ln_nu0):
    x = np.exp(ln_t + ln_nu - beta * depth)
    return np.sum(-weight * np.expm1(-x))


def ln_time(f, beta, depth, weight, ln_nu=ln_nu0):
    ln_tau = beta * depth - ln_nu
    return brentq(lambda s: loss(s, beta, depth, weight, ln_nu) - f,
                  ln_tau.min() - 40, ln_tau.max() + 10, xtol=1e-13, rtol=1e-14)


def apparent_energy(f, beta, depth, weight, ln_nu=ln_nu0, h=0.003):
    # definition: slope of ln t_f against beta
    return (ln_time(f, beta + h, depth, weight, ln_nu)
            - ln_time(f, beta - h, depth, weight, ln_nu)) / (2 * h)


def emptying_average(f, beta, depth, weight):
    # derived formula, and its derived slope with respect to f
    x = np.exp(ln_time(f, beta, depth, weight) + ln_nu0 - beta * depth)
    w = weight * x * np.exp(-x)
    total = w.sum()
    mean_E = np.sum(w * depth) / total
    mean_x = np.sum(w * x) / total
    covariance = np.sum(w * (depth - mean_E) * (x - mean_x)) / total
    return mean_E, -covariance / total


E, g = gaussian_traps(2001, 8)
beta_mid = 1 / (kB * T_mid)
kT_mid = kB * T_mid

# Exact average, slope and monotonic rise, on irregular trap sets and the Gaussian
rng = np.random.default_rng(7)
trap_sets = [(E, g)]
for _ in range(5):
    d = np.sort(rng.uniform(1.2, 2.0, 40))
    q = rng.uniform(0.1, 1.0, 40)
    trap_sets.append((d, q / q.sum()))
f_grid = np.linspace(0.03, 0.97, 25)
for d, q in trap_sets:
    direct = np.array([apparent_energy(f, beta_mid, d, q) for f in f_grid])
    derived = np.array([emptying_average(f, beta_mid, d, q)[0] for f in f_grid])
    assert np.max(np.abs(direct - derived)) < 1e-5
    assert np.all(np.diff(direct) > 0)
    df = 1e-3
    slope = (apparent_energy(0.2 + df, beta_mid, d, q)
             - apparent_energy(0.2 - df, beta_mid, d, q)) / (2 * df)
    assert abs(slope / emptying_average(0.2, beta_mid, d, q)[1] - 1) < 5e-3

# Closed form for Gaussian depths: remainder should shrink as (kT)^3
def closed_form(f, kT):
    return mean_depth + norm.ppf(f) * width**2 / np.sqrt(width**2 + (np.pi * kT)**2 / 6)


remainder = [apparent_energy(0.05, 1 / (kB * T), E, g) - closed_form(0.05, kB * T)
             for T in (200.0, 100.0)]
assert 6.5 < remainder[0] / remainder[1] < 9
quantile = mean_depth + width * norm.ppf(criteria)
local_Ea = np.array([apparent_energy(f, beta_mid, E, g) for f in criteria])
closed_Ea = closed_form(criteria, kT_mid)
assert np.max(np.abs(local_Ea - closed_Ea)) < 0.01
low_T_Ea = np.array([apparent_energy(f, 1 / (kB * 100), E, g) for f in criteria])
assert np.max(np.abs(low_T_Ea - quantile)) < 0.002

# Arrhenius fit over the bake window, and the fit as an average of local slopes
betas = np.sort(1 / (kB * temps))
ln_t = np.array([[ln_time(f, b, E, g) for b in betas] for f in criteria])
fits = np.array([np.polyfit(betas, row, 1) for row in ln_t])
fit_Ea, fit_prefactor = fits[:, 0], np.exp(fits[:, 1])
centred = betas - betas.mean()
nodes, node_weights = np.polynomial.legendre.leggauss(5)
for f, slope in zip(criteria, fit_Ea):
    average = 0.0
    for j in range(len(betas) - 1):
        kernel = centred[j + 1:].sum() / np.sum(centred**2)
        assert kernel > 0
        half = (betas[j + 1] - betas[j]) / 2
        points = betas[j] + half * (1 + nodes)
        values = [emptying_average(f, b, E, g)[0] for b in points]
        average += kernel * half * np.dot(node_weights, values)
    assert abs(average - slope) < 1e-6
assert np.all(np.diff(fit_Ea) > 0)

# What changes when the attempt frequency is not shared
one_depth = np.full_like(E, mean_depth)
spread_ln_nu = ln_nu0 + 3 * (E - mean_depth) / width
spread_nu_Ea = np.array([apparent_energy(f, beta_mid, one_depth, g, spread_ln_nu)
                         for f in criteria])
assert np.max(np.abs(spread_nu_Ea - mean_depth)) < 1e-6
compensation_energy = 0.020
deep_fast_ln_nu = ln_nu0 + (E - mean_depth) / compensation_energy
deep_fast_Ea = np.array([apparent_energy(f, beta_mid, E, g, deep_fast_ln_nu)
                         for f in criteria])
assert np.all(np.diff(deep_fast_Ea) < 0)

# Neglected effect: attempt frequency proportional to T^2
h = 0.003
def ln_nu_T2(beta):
    return ln_nu0 - 2 * np.log(beta / beta_mid)


T2_shift = np.array([(ln_time(f, beta_mid + h, E, g, ln_nu_T2(beta_mid + h))
                      - ln_time(f, beta_mid - h, E, g, ln_nu_T2(beta_mid - h))) / (2 * h)
                     for f in criteria]) - local_Ea
assert np.max(np.abs(T2_shift - 2 * kT_mid)) < 1e-5

# Neglected effect: Poole-Frenkel lowering that weakens as charge leaves
sheet_density, eps_static, eps_optical = 5e16, 7.5, 4.0   # m^-2, relative, relative
field = 0.5 * const.e * sheet_density / (const.epsilon_0 * eps_static)
lowering = np.sqrt(const.e * field / (np.pi * const.epsilon_0 * eps_optical))


def ln_time_feedback(f, beta):
    # the common change of barrier only stretches time
    end = ln_time(f, beta, E, g)
    s = np.linspace(end - 30, end, 1501)
    lost = np.array([loss(v, beta, E, g) for v in s])
    stretch = np.exp(beta * lowering * (1 - np.sqrt(1 - lost)))
    return np.log(trapezoid(stretch * np.exp(s), s))


span = betas[-1] - betas[0]
window_Ea = (ln_t[:, -1] - ln_t[:, 0]) / span
feedback_Ea = np.array([(ln_time_feedback(f, betas[-1])
                         - ln_time_feedback(f, betas[0])) / span for f in criteria])
assert np.all(np.diff(feedback_Ea) > 0)
coarse_E, coarse_g = gaussian_traps(81, 5)


def emission_with_feedback(t, filled):
    barrier = coarse_E + lowering * (1 - np.sqrt(max(filled.sum(), 0.0)))
    return -filled * np.exp(ln_nu0 - beta_mid * barrier)


for f in (0.2, 0.5):
    run = solve_ivp(emission_with_feedback, (0, np.exp(ln_time_feedback(f, beta_mid))),
                    coarse_g, method="LSODA", rtol=1e-8, atol=1e-12)
    assert run.success and abs(1 - run.y[:, -1].sum() - f) < 3e-4

# Neglected effect: recapture with chance p into plentiful empty traps
ret_E, ret_g = gaussian_traps(201, 4)


def ln_time_recapture(f, beta, p):
    rate = np.exp(ln_nu0 - beta * ret_E)
    u = np.sqrt(ret_g * rate)
    decay, modes = np.linalg.eigh(np.diag(rate) - p * np.outer(u, u))
    amplitude = (np.sqrt(ret_g / rate) @ modes) * (u @ modes)
    return brentq(lambda s: 1 - np.sum(amplitude * np.exp(-decay * np.exp(s))) - f,
                  -10, 28, xtol=1e-11)


def recapture_energy(f, p):
    return (ln_time_recapture(f, betas[-1], p) - ln_time_recapture(f, betas[0], p)) / span


p_recapture = 0.9
no_recapture = np.array([recapture_energy(f, 0.0) for f in criteria])
assert np.max(np.abs(no_recapture - window_Ea)) < 1e-3
recapture_Ea = np.array([recapture_energy(f, p_recapture) for f in criteria])
emptied = criteria / (1 - p_recapture + p_recapture * criteria)
recapture_quantile = mean_depth + width * norm.ppf(emptied)
# the sharp-limit quantile omits thermal broadening, of order (kT)^2/width
assert np.max(np.abs(recapture_Ea - recapture_quantile)) < 0.05
assert np.all(np.diff(recapture_Ea) > 0)

# Neglected effect: direct tunnelling from the oxide interface (WKB, tilted barrier)
oxide_thickness, oxide_mass, band_offset, eps_oxide = 5e-9, 0.42, 1.05, 3.9
oxide_field = 0.5 * const.e * sheet_density / (const.epsilon_0 * eps_oxide)
barrier_in = band_offset + quantile[0]
barrier_out = barrier_in - oxide_field * oxide_thickness
wave_factor = np.sqrt(2 * oxide_mass * const.m_e * const.e) / const.hbar
exponent = 4 * wave_factor / (3 * oxide_field) * (barrier_in**1.5 - barrier_out**1.5)
tunnel_time = np.exp(exponent) / nu
longest_bake = np.exp(ln_t[-1, -1])
use_time = np.exp(ln_time(criteria[0], 1 / (kB * T_use), E, g))
assert tunnel_time > 10 * longest_bake
assert use_time > tunnel_time

print(f"Mean depth {mean_depth:.2f} eV, width {width:.2f} eV, nu {nu:.0e} 1/s")
print("Bake temperatures (K):", *[f"{T:.0f}" for T in temps])
print(f"kT at {T_mid:.0f} K: {kT_mid:.4f} eV")
print(f"Emission window std. dev. at {T_mid:.0f} K: {np.pi*kT_mid/np.sqrt(6):.4f} eV")
for i, f in enumerate(criteria):
    centre = kT_mid * (ln_time(f, beta_mid, E, g) + ln_nu0 + np.euler_gamma)
    print(f"--- Loss criterion {100*f:.0f} %")
    print(f"t_f at {temps[0]:.0f} K {np.exp(ln_t[i,-1]):.3e} s, "
          f"at {temps[-1]:.0f} K {np.exp(ln_t[i,0]):.3e} s")
    print(f"Quantile depth {quantile[i]:.4f} eV, window centre {centre:.4f} eV")
    print(f"Local Ea at {T_mid:.0f} K {local_Ea[i]:.4f} eV, closed form {closed_Ea[i]:.4f} eV")
    print(f"Fitted Ea {fit_Ea[i]:.4f} eV, fitted prefactor {fit_prefactor[i]:.2e} s")
    print(f"Two-temperature Ea {window_Ea[i]:.4f} eV")
    print(f"  with field feedback {feedback_Ea[i]:.4f} eV")
    print(f"  with recapture {recapture_Ea[i]:.4f} eV (quantile {recapture_quantile[i]:.4f} eV)")
print("--- Attempt frequency not shared, criteria 5, 10, 20, 50 %")
print("One depth, spread nu, Ea (eV):", *[f"{v:.4f}" for v in spread_nu_Ea])
print(f"Deep traps faster, ln nu slope 1/({compensation_energy:.3f} eV)")
print("  Ea (eV):", *[f"{v:.4f}" for v in deep_fast_Ea])
print("--- Neglected effects")
print(f"nu ~ T^2 shifts every Ea by {T2_shift.mean():.4f} eV")
print(f"Sheet density {sheet_density*1e-4:.1e} 1/cm2, nitride field {field*1e-8:.3f} MV/cm")
print(f"Nitride permittivity: static {eps_static}, optical {eps_optical}")
print(f"Initial Poole-Frenkel lowering {lowering:.3f} eV")
print(f"Assumed recapture chance {p_recapture:.1f}")
print(f"Oxide {oxide_thickness*1e9:.1f} nm, mass {oxide_mass} m_e, offset {band_offset} eV")
print(f"Oxide field {oxide_field*1e-8:.3f} MV/cm, relative permittivity {eps_oxide}")
print(f"Tunnelling time at the 5 % depth {tunnel_time:.2e} s")
print(f"Longest bake time (50 %, {temps[0]:.0f} K) {longest_bake:.2e} s")
print(f"Thermal 5 % time at {T_use:.0f} K {use_time:.2e} s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Mean depth 1.70 eV, width 0.12 eV, nu 1e+13 1/s
Bake temperatures (K): 448 473 498 523
kT at 498 K: 0.0429 eV
Emission window std. dev. at 498 K: 0.0550 eV
--- Loss criterion 5 %
t_f at 448 K 2.819e+03 s, at 523 K 9.848e+00 s
Quantile depth 1.5026 eV, window centre 1.4804 eV
Local Ea at 498 K 1.5240 eV, closed form 1.5206 eV
Fitted Ea 1.5229 eV, fitted prefactor 2.08e-14 s
Two-temperature Ea 1.5229 eV
  with field feedback 1.5288 eV
  with recapture 1.6506 eV (quantile 1.6521 eV)
--- Loss criterion 10 %
t_f at 448 K 9.968e+03 s, at 523 K 3.039e+01 s
Quantile depth 1.5462 eV, window centre 1.5305 eV
Local Ea at 498 K 1.5602 eV, closed form 1.5602 eV
Fitted Ea 1.5596 eV, fitted prefactor 2.85e-14 s
Two-temperature Ea 1.5596 eV
  with field feedback 1.5720 eV
  with recapture 1.6995 eV (quantile 1.7079 eV)
--- Loss criterion 20 %
t_f at 448 K 4.507e+04 s, at 523 K 1.157e+02 s
Quantile depth 1.5990 eV, window centre 1.5900 eV
Local Ea at 498 K 1.6060 eV, closed form 1.6082 eV
Fitted Ea 1.6057 eV, fitted prefactor 3.90e-14 s
Two-temperature Ea 1.6057 eV
  with field feedback 1.6329 eV
  with recapture 1.7520 eV (quantile 1.7679 eV)
--- Loss criterion 50 %
t_f at 448 K 7.717e+05 s, at 523 K 1.408e+03 s
Quantile depth 1.7000 eV, window centre 1.7016 eV
Local Ea at 498 K 1.6975 eV, closed form 1.7000 eV
Fitted Ea 1.6977 eV, fitted prefactor 6.16e-14 s
Two-temperature Ea 1.6977 eV
  with field feedback 1.7797 eV
  with recapture 1.8328 eV (quantile 1.8602 eV)
--- Attempt frequency not shared, criteria 5, 10, 20, 50 %
One depth, spread nu, Ea (eV): 1.7000 1.7000 1.7000 1.7000
Deep traps faster, ln nu slope 1/(0.020 eV)
  Ea (eV): 1.8806 1.8427 1.7953 1.7018
--- Neglected effects
nu ~ T^2 shifts every Ea by 0.0858 eV
Sheet density 5.0e+12 1/cm2, nitride field 0.603 MV/cm
Nitride permittivity: static 7.5, optical 4.0
Initial Poole-Frenkel lowering 0.295 eV
Assumed recapture chance 0.9
Oxide 5.0 nm, mass 0.42 m_e, offset 1.05 eV
Oxide field 1.160 MV/cm, relative permittivity 3.9
Tunnelling time at the 5 % depth 4.73e+08 s
Longest bake time (50 %, 448 K) 7.72e+05 s
Thermal 5 % time at 328 K 4.88e+09 s
ALL CHECKS PASSED
```
